**Question.** A basal stacking fault in n-type 4H-SiC costs 15 mJ/m², and an electron trapped at it gains 0.25 eV. How many trapped electrons per area offset the fault energy if band bending is neglected, how does that number scale, and how much does the neglect matter?

**Answer.** Without band bending, the break-even density is the fault energy divided by the gain per electron:

$$
n_0=\frac{\gamma}{\Delta}\approx 4\times10^{13}\ \mathrm{cm^{-2}} .
$$

This is sound bookkeeping, but it does not show that a crystal can place so much charge on the fault. For the heavily doped example below, the electrostatic energy of that charge is at least comparable with the fault energy itself. With band bending included, the largest electronic gain is less than half of what is needed: about one third if the trapped charge is treated as a thin plane, and a little over 40% if its spread is counted.

## The flat-band estimate

Let $\gamma>0$ be the energy per area needed to create the fault in the absence of trapped charge. Let $n$ be the number of trapped electrons per area of fault, and $\Delta>0$ the mean energy released per electron. The energy change on making the fault and filling it is

$$
\delta E(n)=\gamma-n\Delta .
$$

The first term is paid once per area and the second is proportional to the charge. Setting $\delta E=0$ gives $n_0=\gamma/\Delta$. Above this density the charged fault is lower in energy than the perfect crystal, within this flat-band account.

To use electronvolts, divide the fault energy by the joules in one electronvolt, then change the area unit:

$$
\gamma=\frac{0.015\ \mathrm{J/m^2}}{1.602\times10^{-19}\ \mathrm{J/eV}}
=9.36\times10^{16}\ \mathrm{eV/m^2}
=9.36\times10^{12}\ \mathrm{eV/cm^2}.
$$

Therefore

$$
n_0=\frac{9.36\times10^{12}\ \mathrm{eV/cm^2}}{0.25\ \mathrm{eV}}
=3.75\times10^{13}\ \mathrm{cm^{-2}} .
$$

The density is proportional to $\gamma$ and inversely proportional to $\Delta$. For small changes,

$$
\frac{\delta n_0}{n_0}=\frac{\delta\gamma}{\gamma}-\frac{\delta\Delta}{\Delta}.
$$

A fault energy 10% higher raises $n_0$ by 10%, and a gain 10% larger lowers it by about 10%. An estimate built on rough energies deserves one figure, hence "about $4\times10^{13}$".

## If 0.25 eV is the depth of the level

The phrase "each electron gains 0.25 eV" can be read in two ways. If 0.25 eV is the mean gain, the result above stands. If it is the distance from the bulk conduction-band edge down to the bottom of the fault subband, later electrons gain less, because the Pauli principle sends them to states with in-plane kinetic energy. From here on $\Delta$ has this second meaning.

Take a parabolic subband in each of three equivalent valleys, with in-plane masses $m_x$ and $m_y$. The states below kinetic energy $E$ fill an ellipse in wave-vector space with semi-axes $\sqrt{2m_xE}/\hbar$ and $\sqrt{2m_yE}/\hbar$. Its area is $2\pi\sqrt{m_xm_y}\,E/\hbar^2$. Each state occupies $(2\pi)^2$ per unit real area, and spin gives a factor of two, so one valley holds

$$
2\,\frac{1}{(2\pi)^2}\,\frac{2\pi\sqrt{m_xm_y}\,E}{\hbar^2}
=\frac{\sqrt{m_xm_y}}{\pi\hbar^2}\,E
$$

electrons per area. The density of states of the three valleys is the constant

$$
D=\frac{3\sqrt{m_xm_y}}{\pi\hbar^2}.
$$

At zero temperature $n$ electrons fill the subband up to kinetic energy $n/D$. The next electron costs $n/D$, so the total kinetic energy per area is

$$
\int_0^n\frac{n'}{D}\,dn'=\frac{n^2}{2D}.
$$

For electrons taken from the band edge, break-even now requires

$$
n\Delta-\frac{n^2}{2D}=\gamma
\quad\Longrightarrow\quad
n^2-2D\Delta\,n+2D\gamma=0 .
$$

The smaller root is the density at which the gain first reaches the cost:

$$
n=D\left[\Delta-\sqrt{\Delta^2-\frac{2\gamma}{D}}\,\right].
$$

With rough masses of 0.6 and 0.3 electron masses, $D=5.32\times10^{14}\ \mathrm{eV^{-1}cm^{-2}}$. Then $2\gamma/D=0.0352\ \mathrm{eV^2}$, and

$$
n=5.32\times10^{14}\left[0.25-\sqrt{0.0625-0.0352}\right]\mathrm{cm^{-2}}
\approx4.5\times10^{13}\ \mathrm{cm^{-2}} .
$$

Filling therefore raises the break-even density by about 20% relative to $n_0$. As a test, electrons were added one by one to the discrete states of a periodic square patch of side 200 nm. The patch reached break-even at $4.51\times10^{13}\ \mathrm{cm^{-2}}$, in agreement with the root.

The square root also sets a condition. A real solution needs $\Delta\ge\sqrt{2\gamma/D}$, which is 0.19 eV here. For a shallower subband, electrons taken from the band edge are too few to pay for the fault, even in flat bands. A degenerate bulk supplies electrons from its Fermi level instead, so the depth that counts is increased by roughly the bulk Fermi energy. For the doping used below, this lowers the flat-band threshold to about 0.15 eV.

## What band bending costs

The trapped electrons leave positive donors behind. Let the donor density $N$ be uniform and fully ionized, and treat the fault as a thin charged plane at $x=0$. Suppose first that the bulk electrons are removed completely out to a distance $w$ on each side. Neutrality requires

$$
n=2Nw\quad\Longrightarrow\quad w=\frac{n}{2N}.
$$

By Gauss's law and symmetry, the field beside the plane has magnitude $en/(2\varepsilon)$, where $e>0$ is the elementary charge and $\varepsilon$ the permittivity. The donors reduce it linearly to zero at $x=w$:

$$
F(x)=\frac{eN}{\varepsilon}(w-x),\qquad 0<x<w .
$$

The field points towards the plane, so it pushes electrons away. The potential energy of an electron at the fault, relative to the bulk, is raised by

$$
\varphi=e\int_0^wF\,dx=\frac{e^2Nw^2}{2\varepsilon}=\frac{e^2n^2}{8\varepsilon N}.
$$

The field energy per area, counting both sides, is

$$
W=2\int_0^w\frac{\varepsilon F^2}{2}\,dx
=\frac{e^2N^2}{\varepsilon}\,\frac{w^3}{3}
=\frac{e^2n^3}{24\varepsilon N}
=\frac{n\varphi}{3}.
$$

The factor one third arises because the barrier grows as $n^2$ during charging. The first electrons meet almost no barrier, and only the last ones meet the full $\varphi$. Indeed, $\int_0^n\varphi(n')\,dn'$ gives the same $W$.

For the example take $N=3\times10^{19}\ \mathrm{cm^{-3}}$ and relative permittivity 10. At $n_0$ the depletion width is

$$
w=\frac{3.745\times10^{13}\ \mathrm{cm^{-2}}}{2\times3\times10^{19}\ \mathrm{cm^{-3}}}
=6.2\times10^{-7}\ \mathrm{cm}=6.2\ \mathrm{nm}.
$$

The peak field is 3.4 MV/cm and the barrier is $\varphi=1.06$ eV, four times the depth of the trap. The field energy is

$$
W=\frac{3.745\times10^{13}\times1.057}{3}\ \mathrm{eV/cm^2}
=1.32\times10^{13}\ \mathrm{eV/cm^2},
$$

or 21 mJ/m². In this thin-plane estimate the neglected term exceeds the 15 mJ/m² that the electrons were meant to offset. Counting the spread of the trapped electrons lowers it to roughly 15 mJ/m², still about as large as the fault energy. In the thin-plane formula the field energy also grows as $n^3$, while the trapping gain grows as $n$, so adding more charge at this doping does not help.

## The largest gain at fixed doping

The electrons do not all start at the band edge. In a degenerate bulk they fill the band up to the Fermi energy

$$
E_F=\frac{\hbar^2}{2m_d}\left(3\pi^2\frac{N}{3}\right)^{2/3},
\qquad m_d=(m_xm_ym_c)^{1/3}.
$$

Here $N/3$ is the density per valley and $m_c$ the mass along the hexagonal axis, roughly 0.3 electron masses. The bulk density of states is proportional to $\sqrt E$, so the mean kinetic energy is

$$
\frac{\int_0^{E_F}E^{3/2}\,dE}{\int_0^{E_F}E^{1/2}\,dE}
=\frac{(2/5)E_F^{5/2}}{(2/3)E_F^{3/2}}=\frac35E_F .
$$

Emptying the depleted layers releases this energy for every transferred electron. The electronic gain per area at zero temperature is thus

$$
G(n)=n\left(\Delta+\frac35E_F\right)-\frac{n^2}{2D}-\frac{e^2n^3}{24\varepsilon N}.
$$

With $E_F=0.045$ eV, the terms at $n_0$ are, in mJ/m² and in the order trapping, bulk kinetic energy, subband filling, field energy,

$$
G(n_0)=15.0+1.6-2.1-21.2\approx-6.7 .
$$

In the thin-plane estimate, charging the fault to $n_0$ would make it more expensive, not free. Counting the spread of the trapped electrons shrinks the loss to about 1 mJ/m², which still leaves nothing to offset the fault energy.

The crystal would stop charging earlier, where the next electron gains nothing:

$$
\frac{dG}{dn}=\Delta+\frac35E_F-\frac nD-\frac{e^2n^2}{8\varepsilon N}=0 .
$$

The second derivative is negative for $n>0$, so this is the maximum. Put $n=xn_0$. Then $n_0/D=0.0704$ eV, the barrier is $1.057x^2$ eV, and $\Delta+3E_F/5=0.277$ eV:

$$
1.057x^2+0.0704x-0.277=0
\quad\Longrightarrow\quad x=0.48 .
$$

The trapped density is $1.8\times10^{13}\ \mathrm{cm^{-2}}$, about half of $n_0$, and inserting it in $G$ gives 5.2 mJ/m². This is 34% of the fault energy. The charged fault still costs about 10 mJ/m².

The thin plane overstates the electrostatic cost. A state bound by 0.25 eV extends about 0.4 nm to each side on average, which is not negligible beside the depletion width of 3 nm. Counting this spread for a narrow well raises the largest gain to about 6.5 mJ/m², or 43% of the fault energy. The gain still falls well short. The formulas below keep the thin plane for simplicity.

## How the corrected gain scales

The main dependence appears when the two kinetic terms, which have opposite signs, are dropped. The maximum then lies where $\varphi=\Delta$:

$$
n_m=\frac{\sqrt{8\varepsilon N\Delta}}{e}.
$$

At this density the field energy is $n_m\Delta/3$, which leaves

$$
G_m=n_m\Delta-\frac{n_m\Delta}{3}=\frac23n_m\Delta
=\frac{2\sqrt{8\varepsilon N}}{3e}\,\Delta^{3/2}.
$$

For the example $n_m=n_0\sqrt{0.25/1.057}=0.49\,n_0$, so $G_m=0.32\,\gamma$, or 4.9 mJ/m². This is close to the fuller value of 5.2 mJ/m².

In this leading estimate the gain grows as $N^{1/2}$ and as $\Delta^{3/2}$. A deeper trap helps twice: each electron gains more, and more electrons can be held against the barrier. Doubling $\Delta$ at fixed doping multiplies the gain by $2^{3/2}\approx2.8$. Setting $G_m=\gamma$ at $N=3\times10^{19}\ \mathrm{cm^{-3}}$ gives a required depth of

$$
\Delta_c=0.25\ \mathrm{eV}\times\left(\frac{1}{0.324}\right)^{2/3}\approx0.5\ \mathrm{eV}.
$$

Alternatively, keep $\Delta$ fixed and raise the doping. The condition $\frac23n_m\Delta=\gamma$ means $n_m=\frac32n_0$, and therefore

$$
N=\frac{e^2n_m^2}{8\varepsilon\Delta}
=\frac{9e^2\gamma^2}{32\,\varepsilon\Delta^3}
\approx2.9\times10^{20}\ \mathrm{cm^{-3}} .
$$

The cube of $\Delta$ makes this number sensitive: a trap 10% deeper lowers it by about 25%. With both kinetic terms restored, the required doping is $1.8\times10^{20}\ \mathrm{cm^{-3}}$ and the trapped density $4.4\times10^{13}\ \mathrm{cm^{-2}}$. The reduction comes from the bulk Fermi energy, which grows as $N^{2/3}$. At this doping it adds $3E_F/5\approx0.09$ eV per electron, while subband filling takes away on average $n/(2D)\approx0.04$ eV.

This density is near the flat-band estimate, but the agreement should not be overread. The depletion width has shrunk to 1.3 nm, comparable with the thickness of a few atomic bilayers. A thin plane in a smooth donor background is then at its limit: counting the spread of the trapped electrons lowers the required doping to about $1\times10^{20}\ \mathrm{cm^{-3}}$. Either figure is an extrapolation.

## Is the sharp depletion edge to blame?

Bulk electrons do not vanish abruptly at $x=w$. Let $U(x)$ be the electron potential energy, zero far from the fault, and let the local bulk density be $n_b(\mu-U)$, where $\mu$ is the chemical potential measured from the bulk band edge. Poisson's equation is

$$
\frac{d^2U}{dx^2}=\frac{e^2}{\varepsilon}\left[N-n_b(\mu-U)\right].
$$

Multiply by $dU/dx$ and integrate from the bulk, where both $U$ and its slope vanish, to the fault, where $U=\varphi$ and $|dU/dx|=e^2n/(2\varepsilon)$. After division by $e^2/\varepsilon$,

$$
\frac{e^2n^2}{8\varepsilon}=\int_0^{\varphi}\left[N-n_b(\mu-U)\right]dU .
$$

At zero temperature $\mu=E_F$ and $n_b=N(1-U/E_F)^{3/2}$ for $U<E_F$, and zero above. For $\varphi>E_F$ the integral is $N(\varphi-\frac25E_F)$, so

$$
\varphi=\frac{e^2n^2}{8\varepsilon N}+\frac25E_F .
$$

Charging stops when the highest filled subband state, at $\varphi-\Delta+n/D$, reaches $E_F$. Inserting $\varphi$ recovers the condition $dG/dn=0$ found above. The soft edge thus leaves the final charge unchanged in this limit and alters only the early part of charging, where $\varphi<E_F$. A numerical solution at 30 K gives a gain of 5.19 mJ/m², against 5.15 from the depletion formula. The sharp edge is not what prevents the offset.

## At process temperature

Heat changes both the source and the trap. At 1400 K, $kT=0.121$ eV. Keeping all donors ionized and $N$ fixed, the bulk chemical potential falls to $-0.206$ eV, well below the band edge. Taking an electron from the bulk now also costs entropy, so the free-energy gain is no longer set by $\Delta$ alone.

Let $\zeta$ be the chemical potential measured from the subband bottom. The occupation is

$$
n=D\int_0^\infty\frac{dE}{e^{(E-\zeta)/kT}+1}
=DkT\ln\left(1+e^{\zeta/kT}\right),
$$

and inversion gives

$$
\zeta=kT\ln\left(e^{n/(DkT)}-1\right).
$$

An added electron lowers the free energy by $\mu-(\varphi-\Delta+\zeta)$. The total gain is therefore

$$
G_T=\int_0^{n_{\rm eq}}\left[\mu+\Delta-\varphi(n)-\zeta(n)\right]dn,
$$

where the bracket vanishes at the equilibrium density $n_{\rm eq}$, and $\varphi(n)$ follows from the Poisson integral with thermal occupation.

In flat bands, $\varphi=0$, the fault would hold $5.7\times10^{13}\ \mathrm{cm^{-2}}$ and gain 13.7 mJ/m². The trapped density exceeds $n_0$, yet the gain falls short of 15 mJ/m². The mean free-energy gain is about 0.15 eV per electron, not 0.25 eV, so a count of trapped electrons alone does not decide the balance at high temperature.

With band bending, the density drops to $1.3\times10^{13}\ \mathrm{cm^{-2}}$, the barrier is 0.23 eV, and the gain is 5.1 mJ/m². This is nearly the cold thin-plane value, but the cold and hot results have different ingredients, and no general rule of temperature independence follows. For a narrow well with the spread of the trapped electrons and the continuum states both counted, the hot gain is about 5.3 mJ/m², against 6.5 mJ/m² cold. The hot result is also less secure. It uses one conduction band, while 4H-SiC has a second one roughly 0.1 eV higher, an energy comparable with $kT$. Including such a band in the bulk alone, at 0.12 eV and with the same masses, would lower the chemical potential by about 0.04 eV and the gain with band bending to about 4.3 mJ/m². The calculation also keeps the thin plane, and it counts the bound subband but not the change that the fault makes in the continuum states. For a narrow well in flat bands, that change would lower the density to about $5.0\times10^{13}\ \mathrm{cm^{-2}}$ and the gain to about 12 mJ/m². The vibrational free energy of the fault is also left out.

## Against real 4H-SiC

The doping of $3\times10^{19}\ \mathrm{cm^{-3}}$ represents very heavily nitrogen-doped material. Conducting substrates are commonly doped somewhat less, roughly from $10^{18}$ to $10^{19}\ \mathrm{cm^{-3}}$, and the voltage-blocking layers of power devices far less. By the $N^{1/2}$ law, $5\times10^{18}\ \mathrm{cm^{-3}}$ would reduce the cold gain to about 2 mJ/m² if all donors stayed ionized. At this density cold nitrogen donors may instead hold their electrons. A binding energy of 0.05 to 0.1 eV would then have to be paid for each one, leaving a gain of roughly 1 mJ/m². The masses, permittivity and both posed energies are rough as well. The peak field at $n_0$ is of the order of the breakdown field of SiC, roughly 3 MV/cm, but this does not by itself imply an avalanche: the 1.06 eV drop is well below the band gap of roughly 3 eV. A forward-biased bipolar device breaks a different assumption, since injected holes can compensate the trapped electrons in place of fixed donors. The depletion limit then no longer applies. In the ideal limit where holes screened the charge completely and at no cost, the cold break-even density would return to the flat-band range of $4$ to $5\times10^{13}\ \mathrm{cm^{-2}}$. Real holes gathered so close to the fault have kinetic energy of their own, which this limit leaves out. The actual driving force would need a calculation with separate electron and hole populations.

Exchange and correlation among the trapped electrons, the change of the well shape with charge, and the polarization difference between the faulted layers and the host are also omitted. Nor does an energy balance give a rate: a fault expands by dislocation motion, which has its own barriers. Within these limits, $4\times10^{13}\ \mathrm{cm^{-2}}$ measures how much trapped charge the fault energy is worth in flat bands. Whether the crystal can supply it depends on how closely the compensating positive charge can sit. The numerical output below lists the inputs and the main thin-plane results.

## Table of computed values

```
INPUTS (material values are rough)
fault energy: 15.0 mJ/m^2
gain per electron: 0.25 eV
donor density: 3.0e+19 cm^-3
relative permittivity: 10.0
masses x, y, c: 0.6, 0.3, 0.3 electron masses
number of valleys: 3
process temperature: 1400 K
FLAT-BAND BREAK-EVEN
fault energy, converted: 9.362e+12 eV/cm^2
break-even density n0: 3.745e+13 cm^-2
n0 by counting on a patch: 3.745e+13 cm^-2
subband density of states: 5.317e+14 eV^-1 cm^-2
break-even with subband filling: 4.510e+13 cm^-2
same by counting on a patch: 4.510e+13 cm^-2
NEGLECTED EFFECTS AT n0, COLD
depletion width per side: 6.24 nm
peak field: 3.39 MV/cm
band-bending barrier: 1.057 eV
field energy: 21.15 mJ/m^2
subband kinetic energy: 2.11 mJ/m^2
bulk Fermi energy: 0.0448 eV
bulk kinetic energy released: 1.61 mJ/m^2
net electronic gain at n0: -6.65 mJ/m^2
LARGEST GAIN WITH BAND BENDING, COLD
trapped density: 1.796e+13 cm^-2
gain, depletion formula: 5.15 mJ/m^2
gain, Poisson at 30 K: 5.19 mJ/m^2
gain / fault energy: 0.343
AT PROCESS TEMPERATURE
thermal energy kT: 0.1206 eV
bulk chemical potential: -0.206 eV
flat-band trapped density: 5.707e+13 cm^-2
flat-band free-energy gain: 13.73 mJ/m^2
trapped density with bending: 1.271e+13 cm^-2
barrier with bending: 0.227 eV
free-energy gain with bending: 5.06 mJ/m^2
DOPING FOR A COLD OFFSET (EXTRAPOLATION)
donor density needed: 1.76e+20 cm^-3
trapped density there: 4.44e+13 cm^-2
depletion width there: 1.26 nm
```
